# Two-state jump model: exact dephasing and coalescence

## Premises and conventions

I take a superconducting qubit whose transition frequency depends on where a charge sits in a nearby $\mathrm{Al_2O_3}$ layer. The charge trap has two positions, labelled $s=+1$ and $s=-1$. The qubit Hamiltonian is

$$
H(t)=\frac{\hbar}{2}\,[\omega_0+\xi(t)]\,\sigma_z,\qquad \xi(t)=v\,s(t),\qquad v>0 .
$$

All frequencies $\omega_0$, $v$, $\omega$ are angular frequencies. My premises are these.

1. The trap is a classical Markov process. In a short time $dt$ it leaves its present position with probability $g\,dt$, with the same rate $g>0$ for both directions.
2. The rate $g$ does not depend on the qubit state.
3. At $t=0$ both positions have probability $1/2$, independently of the qubit state.
4. The coupling is purely along $\sigma_z$, and the qubit has no other source of decay.

With $\sigma_z|0\rangle=|0\rangle$ and $\sigma_z|1\rangle=-|1\rangle$, the coherence $\rho_{01}=\langle 0|\rho|1\rangle$ obeys $\dot\rho_{01}=-i[\omega_0+\xi(t)]\rho_{01}$ for each trap history. Averaging over histories gives

$$
\overline{\rho_{01}(t)}=\rho_{01}(0)\,e^{-i\omega_0t}\,\phi(t),\qquad
\phi(t)=\Big\langle \exp\Big(-i\int_0^t\xi(t')\,dt'\Big)\Big\rangle .
$$

The task is to find $\phi(t)$ and its spectrum.

## Equations for the joint averages

The next phase increment depends on the present trap position, so I keep that position in the average. Let $a_\pm(t)$ be the average of the phase factor restricted to histories with $s(t)=\pm1$, so that $\phi=a_++a_-$.

Over a short step, histories that end at $+1$ either stayed there and gained the factor $e^{-iv\,dt}$, or arrived from $-1$:

$$
a_+(t+dt)=(1-g\,dt)(1-iv\,dt)\,a_+(t)+g\,dt\,a_-(t)+O(dt^2).
$$

The same argument for $-1$ has $v$ replaced by $-v$. Taking $dt\to0$,

$$
\dot a_+=-(g+iv)a_++g a_-,\qquad
\dot a_-=g a_+-(g-iv)a_- .
$$

With the difference $D=a_+-a_-$, the sum and difference of these equations are

$$
\dot\phi=-iv\,D,\qquad \dot D=-iv\,\phi-2g\,D,
$$

with $\phi(0)=1$ and $D(0)=0$ from premise 3.

## Projection onto the averaged coherence

I now write the pair as a vector $a=(a_+,a_-)^T$ with $\dot a=La$ and

$$
L=\begin{pmatrix}-g-iv&g\\ g&-g+iv\end{pmatrix},\qquad
P=\frac12\begin{pmatrix}1&1\\1&1\end{pmatrix},\qquad Q=1-P .
$$

$P$ replaces both $a_+$ and $a_-$ by $\phi/2$ and so keeps the sum $\phi$. In the basis $e=\tfrac12(1,1)^T$, $f=\tfrac12(1,-1)^T$ I have $a=\phi e+Df$, $Pe=e$, $Pf=0$, and

$$
Le=-iv\,f,\qquad Lf=-iv\,e-2g\,f .
$$

Hence $PLP=0$ and $QLQ=-2g\,Q$. The second relation makes the evolution in the eliminated space a single exponential. Solving for $D$ with $D(0)=0$,

$$
D(t)=-iv\int_0^t e^{-2g(t-u)}\phi(u)\,du ,
$$

and inserting this into $\dot\phi=-ivD$ gives the closed reduced equation

$$
\boxed{\;\dot\phi(t)=-v^2\int_0^t e^{-2g(t-u)}\,\phi(u)\,du\;}
$$

There is no inhomogeneous term because $Qa(0)=0$.

The kernel has a direct meaning. The difference of the trap probabilities obeys $\dot p_+-\dot p_-=-2g(p_+-p_-)$. Therefore the mean of $s(t)$, given $s(0)$, is $s(0)e^{-2gt}$, and

$$
\langle\xi(t)\xi(0)\rangle=v^2e^{-2gt}.
$$

The memory kernel is the frequency autocorrelation function. To see why no higher power of $v$ enters, I split off the coupling part $L_1=-iv\,\mathrm{diag}(1,-1)$. It maps $f$ to $-iv\,e$, which $Q$ removes, so $QL_1Q=0$. The coupling cannot act inside the eliminated space, and the kernel of second order in $v$ is the full kernel.

## Solving for the coherence

Differentiating the reduced equation gives one term from the upper limit and one from the exponential:

$$
\ddot\phi=-v^2\phi+2g\,v^2\int_0^te^{-2g(t-u)}\phi(u)\,du
=-v^2\phi-2g\,\dot\phi .
$$

So $\phi$ is the displacement of a damped oscillator,

$$
\ddot\phi+2g\dot\phi+v^2\phi=0,\qquad \phi(0)=1,\quad\dot\phi(0)=0 .
$$

The trial form $e^{\lambda t}$ requires $\lambda=-g\pm\mu$ with $\mu=\sqrt{g^2-v^2}$. I write $\phi=e^{-gt}[A\cosh\mu t+B\sinh\mu t]$. The initial value gives $A=1$, and the initial slope gives $-g+\mu B=0$. Hence

$$
\boxed{\;\phi(t)=e^{-gt}\Big[\cosh\mu t+\frac{g}{\mu}\sinh\mu t\Big],\qquad \mu=\sqrt{g^2-v^2}\;}
$$

For $g<v$ I put $\mu=i\Omega$ with $\Omega=\sqrt{v^2-g^2}$, and the same expression becomes

$$
\phi(t)=e^{-gt}\Big[\cos\Omega t+\frac{g}{\Omega}\sin\Omega t\Big].
$$

At $g=v$ the limit $\mu\to0$ gives $\phi(t)=e^{-gt}(1+gt)$. The coherence changes sign periodically for $g<v$ and stays positive for $g\ge v$.

## The spectrum

I measure $\omega$ from $\omega_0$ and define the lineshape as

$$
I(\omega)=\frac1{2\pi}\int_{-\infty}^{\infty}\phi(|t|)\,e^{i\omega t}dt
=\frac1\pi\,\mathrm{Re}\int_0^\infty\phi(t)\,e^{i\omega t}dt .
$$

The second form uses that $\phi$ is real. The integral converges because both exponents $-g\pm\mu$ have negative real parts.

Let $\hat\phi(s)=\int_0^\infty e^{-st}\phi(t)\,dt$. The reduced equation contains a convolution, so its Laplace transform is

$$
s\hat\phi-1=-\frac{v^2}{s+2g}\hat\phi
\quad\Longrightarrow\quad
\hat\phi(s)=\frac{s+2g}{s^2+2gs+v^2}.
$$

Setting $s=-i\omega$ and multiplying numerator and denominator by the complex conjugate of the denominator,

$$
\mathrm{Re}\,\hat\phi(-i\omega)
=\mathrm{Re}\,\frac{(2g-i\omega)(v^2-\omega^2+2ig\omega)}{(v^2-\omega^2)^2+4g^2\omega^2}
=\frac{2g(v^2-\omega^2)+2g\omega^2}{(v^2-\omega^2)^2+4g^2\omega^2}.
$$

The terms in $\omega^2$ cancel in the numerator:

$$
\boxed{\;I(\omega)=\frac{2gv^2}{\pi}\,\frac{1}{(\omega^2-v^2)^2+4g^2\omega^2}\;}
$$

The inverse transform at $t=0$ fixes the area, $\int_{-\infty}^{\infty}I(\omega)\,d\omega=\phi(0)=1$.

## Where the peaks merge

The numerator does not depend on $\omega$, so a maximum of $I$ is a minimum of the denominator. Completing the square in $\omega^2$,

$$
(\omega^2-v^2)^2+4g^2\omega^2=\big[\omega^2-(v^2-2g^2)\big]^2+4g^2(v^2-g^2).
$$

If $2g^2<v^2$, the bracket vanishes at two real frequencies,

$$
\omega_{\rm peak}=\pm\sqrt{v^2-2g^2},
$$

and $\omega=0$ is a local minimum of $I$. If $2g^2\ge v^2$, the denominator grows with $\omega^2$ from $\omega=0$ onward, and the line has one maximum, at the centre. The peaks therefore coalesce at

$$
\boxed{\;g=\frac{v}{\sqrt2}\;}
$$

This differs from the condition $g=v$ at which the coherence stops oscillating. The two conditions divide the jump rates into three ranges:

| Jump rate | Spectrum | Coherence |
|---|---|---|
| $g<v/\sqrt2$ | two peaks | changes sign |
| $v/\sqrt2\le g<v$ | one peak | changes sign |
| $g\ge v$ | one peak | stays positive |

In the middle range a single peak hides an oscillating coherence.

## Fast jumps

For $g>v$ I separate the two exponentials:

$$
\phi(t)=\frac12\Big(1+\frac g\mu\Big)e^{-(g-\mu)t}+\frac12\Big(1-\frac g\mu\Big)e^{-(g+\mu)t}.
$$

The slower one sets the long-time decay. I define $1/T_2$ as its rate and use $(g-\mu)(g+\mu)=v^2$:

$$
\frac1{T_2}=g-\mu=\frac{v^2}{g+\sqrt{g^2-v^2}} .
$$

As $v/g\to0$, $\mu/g\to1$, and therefore

$$
\boxed{\;\frac1{T_2}\to\frac{v^2}{2g}\;}
$$

In the same limit the amplitudes tend to $1$ and $0$. At a fixed value of $\theta=v^2t/(2g)$ the whole function thus tends to $e^{-\theta}$, a single exponential.

The denominator $g+\sqrt{g^2-v^2}$ grows with $g$, so for $g>v$ faster jumping lengthens $T_2$. For $g<v$ the envelope decays at rate $g$, and faster jumping shortens its lifetime. The long-time decay is quickest at $g=v$.

## Numerical illustration: one trap, two jump rates

I consider a model charge trap in an $\mathrm{Al_2O_3}$ layer beside the qubit. Its two positions give qubit frequencies that differ by an assumed 10⁵ Hz, in cycles per second. This difference equals $2v/(2\pi)$, so $v$ is 3.14 × 10⁵ $\mathrm{s^{-1}}$. The peaks merge at a jump rate of 2.22 × 10⁵ $\mathrm{s^{-1}}$.

First I assume a jump rate $g$ of 2.5 × 10⁵ $\mathrm{s^{-1}}$. It lies between $v/\sqrt2$ and $v$, so the spectrum has one peak while the coherence oscillates with $\Omega$ equal to 1.90 × 10⁵ $\mathrm{s^{-1}}$. The first zero follows from $\tan\Omega t=-\Omega/g$:

$$
t_0=\frac{\pi-\arctan(\Omega/g)}{\Omega}.
$$

This gives 1.31 × 10⁻⁵ s. The derivative of the coherence is $\dot\phi=-(v^2/\Omega)\,e^{-gt}\sin\Omega t$, so the first minimum is at $t=\pi/\Omega$, which is 1.65 × 10⁻⁵ s. There $\phi=-e^{-\pi g/\Omega}$, or −0.0161. The negative value records the oscillation that the single peak does not display as a splitting.

Next I keep $v$ and raise the assumed jump rate to 10⁷ $\mathrm{s^{-1}}$. The full expression $T_2=(g+\sqrt{g^2-v^2})/v^2$ gives 2.0259 × 10⁻⁴ s, and the fast-limit formula $2g/v^2$ gives 2.0264 × 10⁻⁴ s. Their relative difference is 2.5 × 10⁻⁴. These times belong to the model trap with the assumed frequency difference and jump rates.